# Inferring the Repulsion of Two Oxide Traps from Telegraph Noise: test program

```python
"""Two interacting traps in equilibrium with one electron reservoir.
Result under test: U = kT ln[P10 P01 / (P00 P11)], where Pab is the
probability that trap 1 has occupation a and trap 2 has occupation b.
U is the interaction energy; levels are measured from the Fermi level.
Energies are in meV, lengths in nm, times in s.
State order everywhere: 00, 10, 01, 11."""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

T = 300.0
kT = const.k * T / const.e * 1e3
P = np.array([0.3, 0.3, 0.3, 0.1])
STATES = [(0, 0), (1, 0), (0, 1), (1, 1)]
SIGNS = np.array([-1.0, 1.0, 1.0, -1.0])


def inferred_U(p):
    return kT * np.log(p[1] * p[2] / (p[0] * p[3]))


def fermi(energy):
    return 1.0 / (np.exp(energy / kT) + 1.0)


def generator(levels, U, speeds, gate_share=(0.0, 0.0), gate_drop=0.0):
    """Q[i, j] is the rate i -> j; the gate Fermi level is gate_drop lower."""
    Q = np.zeros((4, 4))
    for i, occ in enumerate(STATES):
        for trap in (0, 1):
            energy = levels[trap] + U * occ[1 - trap]
            f, fg = fermi(energy), fermi(energy + gate_drop)
            share = gate_share[trap]
            if occ[trap] == 0:
                rate = speeds[trap] * (f + share * fg)
            else:
                rate = speeds[trap] * (1 - f + share * (1 - fg))
            new = list(occ)
            new[trap] = 1 - occ[trap]
            Q[i, STATES.index(tuple(new))] = rate
        Q[i, i] = -Q[i].sum()
    return Q


def stationary(Q):
    A = np.vstack([Q.T, np.ones(4)])
    return np.linalg.lstsq(A, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]


assert abs(P.sum() - 1) < 1e-12
U = inferred_U(P)
e1, e2 = -kT * np.log(P[1] / P[0]), -kT * np.log(P[2] / P[0])

# Rate equations reproduce the data, and return U for unequal traps too.
speeds = (100.0, 20.0)
Q = generator((e1, e2), U, speeds)
assert np.allclose(stationary(Q), P, atol=1e-10)
for levels, trial_U, trial_speeds in [((-12, 20), 45, (3, 700)),
                                      ((30, -8), -15, (50, 2))]:
    p = stationary(generator(levels, trial_U, trial_speeds))
    assert abs(inferred_U(p) - trial_U) < 1e-6

# Conditional occupations, correlation, and the faulty marginal estimate.
fill1, fill2 = P[1] + P[3], P[2] + P[3]
cond_empty = P[2] / (P[0] + P[2])
cond_filled = P[3] / (P[1] + P[3])
assert abs(cond_empty - fermi(e2)) < 1e-12
assert abs(cond_filled - fermi(e2 + U)) < 1e-12
covariance = P[3] - fill1 * fill2
correlation = covariance / np.sqrt(fill1*(1-fill1)*fill2*(1-fill2))
marginal_U = kT * np.log(fill1 * fill2 / P[3])
assert covariance < 0 and abs(marginal_U - U) > 5

# Unassigned single states: the equal split gives the largest U.
splits = np.linspace(0.01, 0.59, 59)
split_U = np.array([inferred_U([0.3, x, 0.6 - x, 0.1]) for x in splits])
assert abs(splits[split_U.argmax()] - 0.3) < 1e-9
assert split_U.max() <= U + 1e-9
split_example = inferred_U([0.3, 0.4, 0.2, 0.1])

# Statistical error of a finite record, against simulated records.
record = 100.0
g = SIGNS / P
h = np.linalg.lstsq(-Q, g, rcond=None)[0]
sigma_U = kT * np.sqrt(2 * np.sum(P * g * h) / record)
rng = np.random.default_rng(7)
n_records = 1000
state = rng.choice(4, size=n_records, p=P)
clock = np.zeros(n_records)
dwell = np.zeros((n_records, 4))
exit_rate = -np.diag(Q)
jump = Q / exit_rate[:, None]
np.fill_diagonal(jump, 0.0)
cumulative = np.cumsum(jump, axis=1)
cumulative[:, 3] = 1.0
rows = np.arange(n_records)
while clock.min() < record:
    wait = rng.exponential(size=n_records) / exit_rate[state]
    wait = np.minimum(wait, record - clock)
    dwell[rows, state] += wait
    clock += wait
    clock[record - clock < 1e-9] = record
    draw = rng.random(n_records)
    state = np.minimum((draw[:, None] > cumulative[state]).sum(axis=1), 3)
sim_U = inferred_U((dwell / record).T)
# Sampling error of a standard deviation from 1000 records is about 2 %.
assert abs(sim_U.std(ddof=1) / sigma_U - 1) < 0.12
assert abs(sim_U.mean() - U) < 0.5
record_1meV = record * sigma_U**2

# Image potential of a charge in oxide (z > 0) near silicon (z < 0).
eps_ox, eps_si, depth = 3.9, 11.7, 1.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12
b_diel = (eps_ox - eps_si) / (eps_ox + eps_si)


def phi_ox(r, z, b):
    return coulomb / eps_ox * (1 / np.hypot(r, z - depth)
                               + b / np.hypot(r, z + depth))


def phi_si(r, z):
    return 2 * coulomb / (eps_ox + eps_si) / np.hypot(r, z - depth)


step = 1e-4
for r in (0.5, 2.0, 7.0):
    assert abs(phi_ox(r, 0, b_diel) / phi_si(r, 0) - 1) < 1e-12
    d_ox = eps_ox * (phi_ox(r, step, b_diel) - phi_ox(r, -step, b_diel))
    d_si = eps_si * (phi_si(r, step) - phi_si(r, -step))
    assert abs(d_ox / d_si - 1) < 1e-5
    assert abs(phi_ox(r, 0, -1.0)) < 1e-9
r_free = brentq(lambda r: phi_ox(r, depth, b_diel) - U, 0.3, 100)
r_metal = brentq(lambda r: phi_ox(r, depth, -1.0) - U, 0.3, 100)
assert r_metal < r_free


# Spin exchange: singlet at U, triplet at U + J.
def apparent_U_spin(true_U, J):
    return true_U - kT * np.log((1 + 3 * np.exp(-J / kT)) / 4)


sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
spin_dot = sum(np.kron(s, s) for s in (sx, sy, sz))
for J in (0.0, 50.0, 600.0):
    H = U * np.eye(4) + J * (spin_dot + 0.75 * np.eye(4))
    z_pair = np.trace(expm(-H / kT)).real
    weights = np.array([1.0, 2.0, 2.0, z_pair])
    assert abs(inferred_U(weights) - apparent_U_spin(U, J)) < 1e-8
singlet_shift = kT * np.log(4)
assert abs(apparent_U_spin(U, 600.0) - U - singlet_shift) < 1e-6
J_scale, orbital_radius = 1000.0, 0.3
J_est = J_scale * np.exp(-2 * r_metal / orbital_radius)
spin_shift = apparent_U_spin(U, J_est) - U
assert 0 < spin_shift < 0.01

# Other neglected effects.
heating = 10.0
heat_shift = U * heating / T
p_high = np.append(P[:3] * (1 - 0.11) / P[:3].sum(), 0.11)
U_high = inferred_U(p_high)
drift = 5.0
nodes, node_weights = np.polynomial.hermite_e.hermegauss(20)
node_weights = node_weights / node_weights.sum()
p_drift = sum(w * stationary(generator((e1 + drift*x, e2 + drift*x),
                                       U, speeds))
              for x, w in zip(nodes, node_weights))
U_drift = inferred_U(p_drift)
assert U_drift < U
gate_share, gate_drop = 0.1, 500.0
Q_gate = generator((e1, e2), U, speeds, (gate_share, 0.0), gate_drop)
p_gate = stationary(Q_gate)
U_gate = inferred_U(p_gate)
cycle = p_gate[0] * Q_gate[0, 1] - p_gate[1] * Q_gate[1, 0]
assert U_gate < U and abs(cycle) > 1e-6

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.3f} meV")
print("P00, P10, P01, P11:", ", ".join(f"{x:.1f}" for x in P))
print(f"Ratio P10 P01/(P00 P11): {P[1]*P[2]/(P[0]*P[3]):.3f}")
print(f"Natural log of ratio: {np.log(P[1]*P[2]/(P[0]*P[3])):.4f}")
print(f"Inferred repulsion U: {U:.2f} meV")
print(f"Effective levels e1, e2: {abs(e1):.2f}, {abs(e2):.2f} meV")
print(f"Level offset for spin factor 2, kT ln 2: {kT*np.log(2):.2f} meV")
print(f"Total filling of each trap: {fill1:.2f}, {fill2:.2f}")
print(f"Trap 2 filled if trap 1 empty: {cond_empty:.3f}")
print(f"Trap 2 filled if trap 1 filled: {cond_filled:.3f}")
print(f"Covariance of occupations: {covariance:.3f}")
print(f"Correlation coefficient: {correlation:.3f}")
print(f"Faulty estimate from marginals: {marginal_U:.2f} meV")
print(f"U if single states were 0.4 and 0.2: {split_example:.2f} meV")
print(f"Exchange rates c1, c2: {speeds[0]:.0f}, {speeds[1]:.0f} 1/s")
print(f"Record length: {record:.0f} s")
print(f"Statistical error of U, formula: {sigma_U:.2f} meV")
print(f"Number of simulated records: {n_records}")
print(f"Simulated mean of U: {sim_U.mean():.2f} meV")
print(f"Simulated spread of U: {sim_U.std(ddof=1):.2f} meV")
print(f"Record length for 1 meV error: {record_1meV:.0f} s")
print(f"Permittivities SiO2, Si: {eps_ox:.1f}, {eps_si:.1f}")
print(f"Trap depth in oxide: {depth:.1f} nm")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.1f} meV nm")
print(f"Image factor b without mobile charge: {b_diel:.2f}")
print(f"Trap distance, no mobile charge: {r_free:.2f} nm")
print(f"Trap distance, perfectly screening channel: {r_metal:.2f} nm")
print(f"Change of U for {heating:.0f} K heating: {heat_shift:.2f} meV")
print(f"U if P11 is 0.11, others rescaled: {U_high:.2f} meV")
print(f"Common level drift (standard deviation): {drift:.1f} meV")
print(f"Apparent U with this drift: {U_drift:.2f} meV")
print(f"Gate share of trap 1 exchange rate: {gate_share:.2f} of c1")
print(f"Gate Fermi level below channel: {gate_drop:.0f} meV")
print(f"Apparent U with gate exchange: {U_gate:.2f} meV")
print(f"Net cycle rate with gate exchange: {abs(cycle):.3f} 1/s")
print(f"Spin exchange prefactor (rough): {J_scale:.0f} meV")
print(f"Orbital decay radius (rough): {orbital_radius:.1f} nm")
print(f"Spin exchange J at shorter distance (far too low, power-law factor omitted): {J_est:.1e} meV")
print(f"Apparent U shift from this J: {spin_shift:.1e} meV")
print(f"Shift if locked in singlet, kT ln 4: {singlet_shift:.2f} meV")
print("success")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
P00, P10, P01, P11: 0.3, 0.3, 0.3, 0.1
Ratio P10 P01/(P00 P11): 3.000
Natural log of ratio: 1.0986
Inferred repulsion U: 28.40 meV
Effective levels e1, e2: 0.00, 0.00 meV
Level offset for spin factor 2, kT ln 2: 17.92 meV
Total filling of each trap: 0.40, 0.40
Trap 2 filled if trap 1 empty: 0.500
Trap 2 filled if trap 1 filled: 0.250
Covariance of occupations: -0.060
Correlation coefficient: -0.250
Faulty estimate from marginals: 12.15 meV
U if single states were 0.4 and 0.2: 25.36 meV
Exchange rates c1, c2: 100, 20 1/s
Record length: 100 s
Statistical error of U, formula: 1.49 meV
Number of simulated records: 1000
Simulated mean of U: 28.44 meV
Simulated spread of U: 1.50 meV
Record length for 1 meV error: 223 s
Permittivities SiO2, Si: 3.9, 11.7
Trap depth in oxide: 1.0 nm
Coulomb constant e^2/(4 pi eps0): 1440.0 meV nm
Image factor b without mobile charge: -0.50
Trap distance, no mobile charge: 6.77 nm
Trap distance, perfectly screening channel: 2.64 nm
Change of U for 10 K heating: 0.95 meV
U if P11 is 0.11, others rescaled: 25.65 meV
Common level drift (standard deviation): 5.0 meV
Apparent U with this drift: 27.45 meV
Gate share of trap 1 exchange rate: 0.10 of c1
Gate Fermi level below channel: 500 meV
Apparent U with gate exchange: 27.15 meV
Net cycle rate with gate exchange: 0.046 1/s
Spin exchange prefactor (rough): 1000 meV
Orbital decay radius (rough): 0.3 nm
Spin exchange J at shorter distance (far too low, power-law factor omitted): 2.3e-05 meV
Apparent U shift from this J: 1.7e-05 meV
Shift if locked in singlet, kT ln 4: 35.84 meV
success
```
